**Terahertz transmission and sheet resistance of a thin metal film**

The program tests $T=(1+n)/(1+n+Z_0/Z_s)$ and its inverse, where $T$ is the gated film-to-bare-substrate amplitude ratio, $n$ the substrate index, $Z_0$ the vacuum impedance and $Z_s$ the sheet impedance. It compares the formula with a Maxwell solution for layers of finite thickness. Assertions cover the first thickness correction and its second-order remainder, the film on either face, graded conductivity, a parallel liner, Drude inversion and the noise law. A simulated pulse also crosses a complete wafer and is gated before its first echo; the time step is then halved. For a 5 nm ruthenium model film the output recovers the entered sheet resistance of 40 Ω/sq and a scattering time of 4.94 fs, against 5 fs entered. Leaving the echoes in the spectrum makes the simple inversion range from about 18 to 115 Ω/sq. A film wafer 1 µm thicker than the reference wafer lowers the extracted resistance by only 0.06% in this case but gives a negative apparent scattering time, −6.9 fs. If it is 1 µm thinner instead, the resistance falls by about 0.7% and the apparent scattering time rises to about 17 fs.

## Check in Python

```python
"""
Result under test: for a very thin metal film on a dielectric of index n, the
gated terahertz amplitude ratio film/bare substrate at normal incidence is
    T = (1 + n) / (1 + n + Z0/Zs),   Zs = Z0/(1 + n) * T/(1 - T).
Z0: vacuum impedance; Zs: complex sheet impedance, equal to Rs*(1 - i*w*tau)
for a Drude metal; Rs: dc sheet resistance; w: angular frequency; tau:
scattering time. Fields vary as exp(-i*w*t). The tests solve Maxwell's equations
for layers of finite thickness and send a pulse through the complete wafer.
All internal quantities are in SI units.
"""
import numpy as np
from scipy.constants import c, epsilon_0, mu_0, pi

Z0 = mu_0 * c
f0 = 1.0e12
omega = 2 * pi * f0
k0 = omega / c
n_sub = 3.42
wafer = 525e-6
d_film = 5e-9
rho_film = 20e-8
tau_film = 5e-15
eps_background = 10.0
R_input = rho_film / d_film


def metal_eps(freq, rho, tau):
    """Permittivity of a Drude metal with a constant background."""
    w = 2 * pi * freq
    sigma = 1 / (rho * (1 - 1j * w * tau))
    return eps_background + 1j * sigma / (epsilon_0 * w)


def transmission(freq, layers, eps_in, eps_out, sin_air=0.0, pol="s"):
    """Tangential-field transmission; layers are (permittivity, thickness)."""
    wave_number = 2 * pi * freq / c

    def wave(eps):
        q = np.sqrt(eps - sin_air**2 + 0j)
        return q, (q if pol == "s" else eps / q)

    y_in = wave(eps_in)[1]
    e_field, h_field = 1.0 + 0j, wave(eps_out)[1]
    for eps, thickness in reversed(layers):
        q, y = wave(eps)
        phase = wave_number * q * thickness
        cosine, sine = np.cos(phase), np.sin(phase)
        e_field, h_field = (cosine * e_field - 1j * sine * h_field / y,
                            cosine * h_field - 1j * y * sine * e_field)
    return 2 * y_in / (y_in * e_field + h_field)


def layer_ratio(freq, film, below=(), eps_sub=n_sub**2, sin_air=0.0, pol="s"):
    """Film/reference ratio into the substrate; air replaces the film."""
    total = sum(layer[1] for layer in film)
    sample = transmission(freq, list(film) + list(below), 1.0, eps_sub,
                          sin_air, pol)
    bare = transmission(freq, [(1.0, total)] + list(below), 1.0, eps_sub,
                        sin_air, pol)
    return sample / bare


def thin_ratio(sheet_impedance):
    return (1 + n_sub) / (1 + n_sub + Z0 / sheet_impedance)


def invert(ratio, index=n_sub):
    return Z0 / (1 + index) * ratio / (1 - ratio)


def scattering_time(impedance):
    return -impedance.imag / impedance.real / omega


film = [(metal_eps(f0, rho_film, tau_film), d_film)]
Z_input = R_input * (1 - 1j * omega * tau_film)
T_formula = thin_ratio(Z_input)
T_layer = layer_ratio(f0, film)
assert abs(T_layer / T_formula - 1) < 5e-4  # finite film thickness

# First finite-thickness correction: its remainder must be second order.
y_sheet = Z0 / Z_input
bracket = eps_background - 1 + (n_sub - 1) * y_sheet / 2 + y_sheet**2 / 6
remainders = []
for d in (2 * d_film, d_film):
    eps = metal_eps(f0, R_input * d, tau_film)
    denominator = (1 + n_sub) / layer_ratio(f0, [(eps, d)])
    correction = denominator - (1 + n_sub + y_sheet)
    predicted = -1j * k0 * d * bracket
    assert abs(correction / predicted - 1) < 0.01
    remainders.append(abs(correction - predicted))
assert abs(remainders[0] / remainders[1] - 4) < 0.05
skin_depth = np.sqrt(2 * rho_film / (omega * mu_0))
y_real = Z0 / R_input
assert np.isclose(y_real * k0 * d_film / 6, (d_film / skin_depth)**2 / 3)

# The same ratio must result with the metal on the exit face.
exit_ratio = (transmission(f0, film, n_sub**2, 1.0)
              / transmission(f0, [(1.0, d_film)], n_sub**2, 1.0))
assert abs(exit_ratio / T_layer - 1) < 1e-9
exit_t = transmission(f0, film, n_sub**2, 1.0)
assert abs(exit_t / (2 * n_sub / (1 + n_sub + y_sheet)) - 1) < 1e-3

# Strong depth grading with unchanged total conductance.
weights = np.array([0.2, 0.5, 1.0, 1.5, 1.8])
graded = [(metal_eps(f0, rho_film / weight, tau_film), d_film / 5)
          for weight in weights]
T_graded = layer_ratio(f0, graded)
assert abs(T_graded / T_formula - 1) < 1e-3

# Drude inversion; thickness correction mimics about one per cent of tau.
for frequency in (0.3e12, 1e12, 2e12):
    eps = metal_eps(frequency, rho_film, tau_film)
    Z = invert(layer_ratio(frequency, [(eps, d_film)]))
    assert abs(Z.real / R_input - 1) < 1e-3
    measured_tau = -Z.imag / Z.real / (2 * pi * frequency)
    assert abs(measured_tau / tau_film - 1) < 0.02

# Noise law from derivatives of the finite-thickness solution.
R_grid = np.geomspace(10, 1000, 2001)


def ohmic_amplitude(resistance):
    eps = metal_eps(f0, resistance * d_film, 0.0)
    return abs(layer_ratio(f0, [(eps, d_film)]))


step = 1e-4
slope = (ohmic_amplitude(R_grid * np.exp(step))
         - ohmic_amplitude(R_grid * np.exp(-step))) / (2 * step)
T_grid = ohmic_amplitude(R_grid)
noise_gain = 1 / slope
assert np.max(abs(noise_gain * T_grid * (1 - T_grid) - 1)) < 2e-3
best = np.argmin(noise_gain)
R_half = Z0 / (1 + n_sub)
assert abs(R_grid[best] / R_half - 1) < 0.01
assert abs(T_grid[best] - 0.5) < 0.005

# Complete wafer: form a pulse, transmit it, and gate before the first echo.
span = 200e-12
pulse_center = 5e-12
pulse_width = 0.2e-12
gate_end = pulse_center + 2 * n_sub * wafer / c


def gated_pulse(make_layers, time_step):
    samples = round(span / time_step)
    time = np.arange(samples) * time_step
    u = (time - pulse_center) / pulse_width
    pulse = -u * np.exp(-u**2 / 2)
    freq = np.fft.rfftfreq(samples, time_step)
    response = np.zeros(len(freq), complex)
    response[1:] = transmission(freq[1:], make_layers(freq[1:]), 1.0, 1.0)
    # numpy's transform has the opposite time sign, hence the conjugates
    trace = np.fft.irfft(np.conj(response) * np.fft.rfft(pulse), samples)
    trace[time > gate_end] = 0
    spectrum = np.conj(np.fft.rfft(trace))
    return spectrum[round(f0 * span)], trace.max()


def film_wafer(freq):
    return [(metal_eps(freq, rho_film, tau_film), d_film),
            (n_sub**2, wafer)]


def bare_wafer(freq):
    return [(1.0, d_film), (n_sub**2, wafer)]


sample_line, sample_peak = gated_pulse(film_wafer, 0.02e-12)
bare_line, bare_peak = gated_pulse(bare_wafer, 0.02e-12)
T_pulse = sample_line / bare_line
Z_pulse = invert(T_pulse)
peak_ratio = sample_peak / bare_peak
R_peak = invert(peak_ratio)
assert abs(T_pulse / T_formula - 1) < 5e-4
assert abs(Z_pulse.real / R_input - 1) < 1e-3
assert abs(R_peak / R_input - 1) < 0.01
fine_ratio = (gated_pulse(film_wafer, 0.01e-12)[0]
              / gated_pulse(bare_wafer, 0.01e-12)[0])
grid_shift = abs(invert(fine_ratio).real - Z_pulse.real)
assert grid_shift < 1e-3

# Unequal wafers, with the detector plane held fixed.
extra = 1e-6


def thicker_film_wafer(freq):
    return [film_wafer(freq)[0], (n_sub**2, wafer + extra)]


def bare_with_air(freq):
    return bare_wafer(freq) + [(1.0, extra)]


T_mismatch = (gated_pulse(thicker_film_wafer, 0.02e-12)[0]
              / gated_pulse(bare_with_air, 0.02e-12)[0])
phase_error = np.angle(T_mismatch / T_pulse)
assert abs(phase_error - (n_sub - 1) * k0 * extra) < 2e-4
Z_mismatch = invert(T_mismatch)
assert abs(Z_mismatch.real / R_input - 1) < 0.2 * abs(
    Z_mismatch.imag - Z_pulse.imag) / R_input

# Echoes left in the spectrum make the simple inversion fail.
band = np.linspace(0.9e12, 1.1e12, 2001)
T_ungated = (transmission(band, film_wafer(band), 1.0, 1.0)
             / transmission(band, bare_wafer(band), 1.0, 1.0))
R_ungated = invert(T_ungated).real
assert R_ungated.min() < 0.7 * R_input < 1.3 * R_input < R_ungated.max()

# Other effects, all evaluated for this film.
liner_d, liner_rho = 1e-9, 250e-8
liner = (metal_eps(f0, liner_rho, 0.0), liner_d)
R_stack = invert(layer_ratio(f0, film + [liner])).real
R_parallel = 1 / (1 / R_input + liner_d / liner_rho)
assert abs(R_stack / R_parallel - 1) < 2e-3
oxide_d, oxide_eps = 100e-9, 3.9
R_oxide = invert(layer_ratio(f0, film, [(oxide_eps, oxide_d)])).real
angle = np.deg2rad(15)
R_s = invert(layer_ratio(f0, film, sin_air=np.sin(angle), pol="s")).real
R_p = invert(layer_ratio(f0, film, sin_air=np.sin(angle), pol="p")).real
wafer_rho = 0.1
doped_eps = n_sub**2 + 1j / (wafer_rho * epsilon_0 * omega)
R_doped = invert(layer_ratio(f0, film, eps_sub=doped_eps)).real
index_error = 0.01
R_index = invert(T_layer, n_sub + index_error).real
R_magnitude = invert(abs(T_layer))
thickness_error = 0.2e-9
rho_slope, warming = 0.03e-8, 80.0
R_warm = (rho_film + rho_slope * warming) / d_film


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


def shift(label, resistance):
    show("Rs shift, " + label, 100 * (resistance / R_input - 1), "%", 4)


print("INPUTS (rough material values)")
show("frequency", f0 / 1e12, "THz", 1)
show("film thickness", d_film * 1e9, "nm", 1)
show("film resistivity", rho_film * 1e8, "uOhm cm", 1)
show("film scattering time", tau_film * 1e15, "fs", 1)
show("film background permittivity", eps_background, "", 1)
show("substrate index", n_sub, "", 2)
show("wafer thickness", wafer * 1e6, "um", 0)
print("FORMULA")
show("vacuum impedance", Z0, "Ohm")
show("input sheet resistance", R_input, "Ohm/sq")
show("Z0/Rs", y_real)
show("T for purely resistive film", thin_ratio(R_input), "", 5)
show("Rs where T is one half", R_half, "Ohm/sq")
show("omega tau", omega * tau_film, "", 5)
show("skin depth", skin_depth * 1e9, "nm", 1)
show("k0 d", k0 * d_film, "", 7)
show("thin-film relative error in T", abs(T_layer / T_formula - 1), "", 6)
print("SIMULATED MEASUREMENT")
show("echo delay", 2 * n_sub * wafer / c * 1e12, "ps", 2)
show("real part of T", T_pulse.real, "", 5)
show("imaginary part of T", T_pulse.imag, "", 5)
show("real part of Zs", Z_pulse.real, "Ohm/sq")
show("imaginary part of Zs", Z_pulse.imag, "Ohm/sq")
show("extracted resistivity", Z_pulse.real * d_film * 1e8, "uOhm cm")
show("extracted scattering time", scattering_time(Z_pulse) * 1e15, "fs")
show("peak-field ratio", peak_ratio, "", 5)
show("Rs from peak ratio", R_peak, "Ohm/sq")
print(f"Rs shift on halving time step: {grid_shift:.1e} Ohm/sq")
show("Rs error for 1% error in T", 1 / (1 - thin_ratio(R_input)), "%", 2)
print("NEGLECTED EFFECTS")
shift("finite film thickness", invert(T_layer).real)
shift("magnitude-only inversion", R_magnitude)
shift(f"{oxide_d * 1e9:.0f} nm oxide (eps {oxide_eps})", R_oxide)
shift(f"{liner_d * 1e9:.0f} nm liner, {liner_rho * 1e8:.0f} uOhm cm", R_stack)
shift(f"{np.rad2deg(angle):.0f} deg, s polarization", R_s)
shift(f"{np.rad2deg(angle):.0f} deg, p polarization", R_p)
shift(f"{wafer_rho * 100:.0f} Ohm cm wafer (dc conductivity)", R_doped)
shift(f"index set {index_error} too high", R_index)
shift(f"film wafer {extra * 1e6:.0f} um thicker", Z_mismatch.real)
show("phase from thicker wafer", phase_error, "rad", 5)
show("apparent tau, thicker wafer", scattering_time(Z_mismatch) * 1e15, "fs")
show("lowest ungated Rs, 0.9-1.1 THz", R_ungated.min(), "Ohm/sq", 2)
show("highest ungated Rs, 0.9-1.1 THz", R_ungated.max(), "Ohm/sq", 2)
show(f"resistivity error for {thickness_error * 1e9:.1f} nm",
     100 * thickness_error / d_film, "%", 1)
show("rough resistivity slope", rho_slope * 1e8, "uOhm cm/K", 3)
shift(f"film {warming:.0f} K warmer", R_warm)
print("every check passed")
```

Output:

```
INPUTS (rough material values)
frequency: 1.0 THz
film thickness: 5.0 nm
film resistivity: 20.0 uOhm cm
film scattering time: 5.0 fs
film background permittivity: 10.0
substrate index: 3.42
wafer thickness: 525 um
FORMULA
vacuum impedance: 376.730 Ohm
input sheet resistance: 40.000 Ohm/sq
Z0/Rs: 9.418
T for purely resistive film: 0.31940
Rs where T is one half: 85.233 Ohm/sq
omega tau: 0.03142
skin depth: 225.1 nm
k0 d: 0.0001048
thin-film relative error in T: 0.000266
SIMULATED MEASUREMENT
echo delay: 11.98 ps
real part of T: 0.31947
imaginary part of T: -0.00674
real part of Zs: 40.000 Ohm/sq
imaginary part of Zs: -1.241 Ohm/sq
extracted resistivity: 20.000 uOhm cm
extracted scattering time: 4.938 fs
peak-field ratio: 0.31997
Rs from peak ratio: 40.104 Ohm/sq
Rs shift on halving time step: 3.6e-14 Ohm/sq
Rs error for 1% error in T: 1.47 %
NEGLECTED EFFECTS
Rs shift, finite film thickness: 0.0010 %
Rs shift, magnitude-only inversion: 0.0645 %
Rs shift, 100 nm oxide (eps 3.9): 0.0098 %
Rs shift, 1 nm liner, 250 uOhm cm: -1.5721 %
Rs shift, 15 deg, s polarization: -0.9918 %
Rs shift, 15 deg, p polarization: 1.0217 %
Rs shift, 10 Ohm cm wafer (dc conductivity): 0.0216 %
Rs shift, index set 0.01 too high: -0.2247 %
Rs shift, film wafer 1 um thicker: -0.0605 %
phase from thicker wafer: 0.05072 rad
apparent tau, thicker wafer: -6.930 fs
lowest ungated Rs, 0.9-1.1 THz: 18.07 Ohm/sq
highest ungated Rs, 0.9-1.1 THz: 114.93 Ohm/sq
resistivity error for 0.2 nm: 4.0 %
rough resistivity slope: 0.030 uOhm cm/K
Rs shift, film 80 K warmer: 12.0000 %
every check passed
```
